# Acoustic-phonon mobility of a single-subband inversion layer in the Fang–Howard model, part 2

Electrons of mass \(m\) occupy the lowest subband beside a hard wall at \(z=0\), in a semiconductor of permittivity \(\kappa\). We seek their acoustic-phonon mobility \(\mu\) at temperature \(T\). Algebra is in atomic units (\(\hbar\), electron charge magnitude and free-electron mass are 1). The depletion and electron sheet densities are \(N_d\) and \(N_s\). The trial (Fang–Howard) function is

\[
\psi(z)=\sqrt{\frac{b^3}{2}}\;z\,e^{-bz/2},\qquad z>0 ,
\]

with \(\langle z\rangle=3/b\) and \(\int\psi^4dz=3b/16\), the form factor. The potential energy \(V\) obeys

\[
V'(z)=\frac{4\pi}{\kappa}\,[N_d+N_sP(z)],\qquad P(z)=\int_z^\infty\psi^2dz' .
\]

Sound waves have displacement \(\mathbf s\), wavevector \(\mathbf Q\) and frequency \(uQ\), with \(u\) the longitudinal sound speed; \(\rho\) is the mass density and \(D\) the deformation potential, so the band edge shifts by \(D\,\nabla\!\cdot\mathbf s\).

The first derivation minimized the total energy to find \(b\), then used phonon quanta, the golden rule and the Boltzmann equation:

\[
b^3=12mF,\quad F=\frac{4\pi}{\kappa}\Big(N_d+\frac{11}{32}N_s\Big),\quad
\mu=\frac1{m^2W},\quad W=\frac{D^2k_BT}{\rho u^2}\frac{3b}{16}.
\]

There \(1/\tau=mW\), with \(\tau\) the relaxation time. A force \(G\) per electron along \(x\) changes the Fermi occupation \(f_0\) by \(f_1=G\tau(k_x/m)(-\partial f_0/\partial E)\), where \(\mathbf k\) is the in-plane wavevector and \(E_k=k^2/2m\). The layer's area is \(A\).

The second derivation has recovered \(b\) from the virial condition \(2K=\langle zV'(z)\rangle\), with \(K\) the kinetic energy. It will obtain \(\mu\) from classical strain and dissipated heat.

At \(N_s=N_d=2\times10^{12}\ \mathrm{cm^{-2}}\), changing \(N_s\) alone gives a mobility exponent of \(-0.256\) against the average field.

The example is a Ga2O3 transistor at 300 K: \(10^{17}\ \mathrm{cm^{-3}}\) acceptors depleted over 200 nm, \(N_d=2\times10^{12}\) and \(N_s=10^{11}\ \mathrm{cm^{-2}}\), \(m=0.28\), \(\kappa=10\), \(\rho=6\ \mathrm{g/cm^3}\), \(u=7\) km/s, \(D=7\) eV. It gives \(F=0.368\) MV/cm, \(b=1.175\ \mathrm{nm^{-1}}\), \(3/b=2.55\) nm, \(3b/16=0.220\ \mathrm{nm^{-1}}\), \(\tau=1.18\) ps and \(\mu\approx7400\ \mathrm{cm^2/Vs}\).

**Why the average field differs.** The field averaged over the electron density contains

\[
\int_0^\infty\psi^2P\,dz=-\int_0^\infty P\frac{dP}{dz}dz=\frac12 ,
\]

so that \(F_{\rm av}=(4\pi/\kappa)(N_d+N_s/2)\), whatever the shape of \(\psi\). The thickness is governed by the field weighted with distance from the wall, \(\langle zV'\rangle/\langle z\rangle=F\). Far from the wall few electrons lie deeper, so this weighting gives the electrons' own field less influence: \(11/32\) instead of \(1/2\).

Now change \(N_s\) at fixed \(N_d\) and temperature. Since \(\mu\propto F^{-1/3}\),

\[
\frac{d\ln\mu}{dN_s}=-\frac13\,\frac{11/32}{N_d+11N_s/32},\qquad
\frac{d\ln F_{\rm av}}{dN_s}=\frac{1/2}{N_d+N_s/2}.
\]

Their quotient is the exponent seen when the mobility is plotted against the average field:

\[
\frac{d\ln\mu}{d\ln F_{\rm av}}=-\frac{11}{48}\,\frac{N_d+N_s/2}{N_d+11N_s/32}.
\]

For \(N_s=N_d\) it equals \(-(11/48)(1.5/1.344)=-0.256\), the value met at the start. In a test, minimizing the numerically integrated energy at densities 5% below and above this point gave \(-0.2558\), as the formula does. Within the variational model the exponent runs from \(-11/48\approx-0.229\) for few electrons to \(-1/3\) when the electrons dominate the field. If \(N_s/N_d\) is held fixed, \(F\) and \(F_{\rm av}\) are proportional and the exponent is \(-1/3\).

**Thermal strain as a random potential.** Let \(\Delta=\nabla\!\cdot\mathbf s\) be the dilatation. In a longitudinal plane wave of amplitude \(s\), the elastic energy density has the form \(\tfrac12\rho(uQ)^2s^2\), and the dilatation has amplitude \(Qs\). The elastic energy of all such waves is therefore

\[
U_{\rm el}=\frac{\rho u^2}{2}\int\Delta^2\,d^3r .
\]

Expand \(\Delta=\sum_na_n\phi_n\) in real orthonormal functions, for example sines and cosines. Then \(U_{\rm el}=\tfrac12\rho u^2\sum_na_n^2\). Classical equipartition assigns \(k_BT/2\) to each term, so \(\langle a_na_{n'}\rangle=\delta_{nn'}k_BT/(\rho u^2)\). Completeness of the functions gives

\[
\langle\Delta(\mathbf r)\Delta(\mathbf r')\rangle
=\frac{k_BT}{\rho u^2}\sum_n\phi_n(\mathbf r)\phi_n(\mathbf r')
=\frac{k_BT}{\rho u^2}\,\delta(\mathbf r-\mathbf r').
\]

The strains at different points are uncorrelated on scales where the elastic continuum and classical statistics both hold. An electron in the subband feels the average of \(D\Delta\) over its normal density, \(U(\mathbf R)=D\int\psi^2\Delta\,dz\), where \(\mathbf R\) is the position in the plane. Its correlation is

\[
\langle U(\mathbf R)U(\mathbf R')\rangle
=\frac{D^2k_BT}{\rho u^2}\int\psi^4dz\;\delta(\mathbf R-\mathbf R')=W\,\delta(\mathbf R-\mathbf R').
\]

This gives the form factor its meaning. The inverse of \(3b/16\), 4.5 nm in the example, is the thickness over which independent strains are averaged. A thin layer averages fewer of them and feels a rougher potential.

**Heat produced by a drifting layer.** On the time scale of a collision the strain is treated as static. Let the electrons drift through it with a small velocity \(\mathbf v\), their distribution being the equilibrium one displaced as a whole. In a frame moving with them they are at equilibrium, while the potential sweeps past. Writing \(\mathbf R=\mathbf R'+\mathbf vt\), where \(\mathbf R'\) is now the position in the moving frame, turns each Fourier component into

\[
U_{\mathbf q}e^{i\mathbf q\cdot\mathbf R}=U_{\mathbf q}e^{i\mathbf q\cdot\mathbf R'}e^{i\mathbf q\cdot\mathbf vt},
\qquad \langle|U_{\mathbf q}|^2\rangle=\frac WA .
\]

It takes an electron from \(\mathbf k\) to \(\mathbf k'=\mathbf k+\mathbf q\) and supplies the energy \(\omega=-\mathbf q\cdot\mathbf v\). The absorbed power, with a factor 2 for spin, is

\[
\mathcal P=2\sum_{\mathbf k,\mathbf k'}2\pi\frac WA\,f_k(1-f_{k'})\,\omega\,\delta(E_{k'}-E_k-\omega).
\]

Each transition has a reverse, which returns the energy \(\omega\) and has weight \(f_{k'}(1-f_k)\). Taking half the sum of the expression and its relabelled copy replaces \(2f_k(1-f_{k'})\) by \(f_k-f_{k'}\). To lowest order in \(v\) this difference is \((-\partial f/\partial E)\,\omega\). The power is then already of second order, and \(\omega\) may be dropped from the delta function:

\[
\mathcal P=\frac{2\pi W}{A}\sum_{\mathbf k,\mathbf k'}\Big(-\frac{\partial f}{\partial E}\Big)
(\mathbf q\cdot\mathbf v)^2\,\delta(E_{k'}-E_k).
\]

Now \(k'=k\), so \(\mathbf q\cdot\mathbf v=kv(\cos\varphi'-\cos\varphi)\), where the angles are measured from \(\mathbf v\). The square averages to \(k^2v^2(\tfrac12+\tfrac12)=k^2v^2\). The sum over \(\mathbf k'\) gives \(Am/2\pi\). The sum over \(\mathbf k\) is \((Am/2\pi)\int dE\), with \(k^2=2mE\):

\[
\mathcal P=mWv^2\,\frac{Am^2}{\pi}\int_0^\infty E\Big(-\frac{\partial f}{\partial E}\Big)dE
=Am^2Wv^2\,\frac m\pi\int_0^\infty f\,dE=A\,m^2W\,N_sv^2 .
\]

In the moving frame the potential travels with velocity \(-\mathbf v\) and does this work on the electrons. The force it exerts on them therefore opposes the drift and has magnitude \(\mathcal P/v\). In a steady state it balances the applied force \(G\) on each of the \(AN_s\) electrons:

\[
AN_sG=A\,m^2W\,N_sv\quad\Longrightarrow\quad \mu=\frac vG=\frac1{m^2W}.
\]

This is the earlier result.

**What each derivation assumes.** Both use the hard wall, one subband, unscreened isotropic coupling, bulk longitudinal waves and weak scattering. For acoustic phonons alone, weak scattering is well satisfied in the example, where \(\hbar/\tau\) is 0.56 meV and \(k_BT\) is 26 meV.

The first derivation begins with quanta and introduces high temperature as an approximation. It can therefore be continued to lower temperatures by keeping the Bose factors and the energy exchange. It also proves that \(\tau\) is independent of energy. The second takes classical, static strain from the outset and assumes a rigidly displaced distribution. The first justifies that assumption here: with constant \(\tau\), the correction \(f_1=G\tau(k_x/m)(-\partial f_0/\partial E)\) is the first-order change produced by displacing \(f_0\) by \(G\tau\) along \(k_x\). If \(\tau\) varied with energy, the displaced distribution would not solve the Boltzmann equation.

The second derivation shows why \(\rho\) and \(u\) enter through \(\rho u^2\): static thermal strain depends on the stiffness. A golden-rule calculation with Bose factors and energy exchange tests this limit. With the sound slowed tenfold at fixed \(\rho u^2\), its mobility agreed with the formula to within 0.01%. With the actual sound speed it was less than 1% higher than the formula at 300 K and about 8% higher at 60 K. Between 300 and 600 K its temperature exponent was \(-1.005\), with one subband imposed at both temperatures.

The two derivations share the trial function, so their agreement says nothing about its quality. At a fixed density ratio, the power of the field does not depend on it. If both densities are multiplied by \(\lambda^3\) and all lengths are divided by \(\lambda\), the kinetic term and the electrostatic potential both grow as \(\lambda^2\). The self-consistent solution then keeps its shape, and \(\int\psi^4dz\) grows as \(\lambda\), the cube root of the field. In a test, self-consistent Schrödinger–Poisson solutions on one fixed grid, with both densities raised eightfold, gave a mobility exponent of \(-0.3333\).

The exponent at fixed depletion charge does depend on the trial function. Adding electrons then changes the shape of the layer as well as its thickness, which a function with one parameter cannot follow. Self-consistent solutions give about \(-0.22\) instead of \(-0.256\) at \(N_s=N_d\), and about \(-0.19\) instead of \(-0.229\) for few electrons.

The prefactor does depend on the trial function. For the example the self-consistent form factor is 1.22 times \(3b/16\), which lowers the mobility from 7400 to about \(6040\ \mathrm{cm^2/Vs}\). This solution still omits exchange and keeps the hard wall.

**Other limits of the example.** The second subband lies 0.099 eV above the first, and its population is 2.2% of the first at 300 K. At 600 K the same spacing would give about 15%. Elastic acoustic scattering with the higher subbands included, in the same potential, lowers the mobility by about 3% at 300 K and 15% at 600 K. The temperature exponent between them then becomes about \(-1.2\), so the one-subband law fails towards 600 K. A weaker field also brings the subbands closer. Static long-wavelength screening raises the acoustic mobility by 4% at this low electron density. The curvature of the depletion potential is below 1% of its linear term. For a rough barrier of 1.5 eV the wavefunction would decay over 0.3 nm in the insulator, against a mean distance of 2.55 nm; the effect of this penetration on the mobility was not calculated. A mass 5% larger lowers the mobility by 11%.

**Beside a real device.** Good Ga2O3 crystals have room-temperature electron mobilities of very roughly 100 to \(200\ \mathrm{cm^2/Vs}\), far below the acoustic value. The assumption that fails is that acoustic phonons act alone. The crystal has many polar modes; here they are replaced by one unscreened effective mode of 44 meV, with a high-frequency permittivity of 3.6. An estimate for this mode, made for an electron at the bottom of the subband, gives about \(160\ \mathrm{cm^2/Vs}\). Solving the linearized Boltzmann equation for the same coupling, with the thermal spread of energies and phonon emission included, gives about 180 with the trial function; the self-consistent wavefunction lowers this to about 150 and leaves the shares quoted below almost unchanged. Both values are rough: they correspond to \(\hbar/\tau\) of about 25 meV, close to \(k_BT\), so optical scattering is not weak. A Born estimate for the ionized acceptors gives about \(10^4\ \mathrm{cm^2/Vs}\). Adding the inverse mobilities gives a total only about 4% below the optical value, so acoustic phonons supply about 2% of the resistance at 300 K. Within these estimates the acoustic and optical components become equal at roughly 80 K. The Born estimate for the acceptors is then only about \(2500\ \mathrm{cm^2/Vs}\), far below either, but it is no more than a guide. For randomly placed acceptors and linear screening, the root-mean-square potential in the layer is about \(0.6\,k_BT\) at 300 K and exceeds \(k_BT\) at 80 K, where a uniform layer with weak scattering is no longer a safe picture. The crossing therefore compares two components and does not predict the total mobility. Interface roughness and traps are left out and could lower the total further. The electron density is that of a device near threshold, well below usual on-state values. Raising it to \(2\times10^{12}\ \mathrm{cm^{-2}}\) at fixed depletion charge would lower the unscreened acoustic component by about 9% in the variational model and by about 8% in self-consistent solutions. The known acceptors in Ga2O3 are deep, so full ionization over the depleted 200 nm, with its band bending of 3.6 eV, is an assumption of the example. The layer is an inversion layer in its electrostatics, but its electrons must come from the contacts, because thermal generation across the wide gap of Ga2O3 is negligible. The remaining values are in the numerical output.

## Table of computed values

```
Rough Ga2O3 inputs
mass: 0.28 electron masses
static permittivity: 10
high-frequency permittivity: 3.6
mass density: 6 g/cm3
sound speed: 7 km/s
deformation potential: 7 eV
optical phonon energy: 0.044 eV
acceptor density: 1e+17 1/cm3
depletion width: 200 nm
electron sheet density: 1e+11 1/cm2
temperature: 300 K
Worked result
depletion sheet density: 2e+12 1/cm2
depletion band bending: 3.62 eV
variational field F: 0.3681 MV/cm
average field: 0.371 MV/cm
b: 1.175 1/nm
mean distance: 2.553 nm
mean distance: 25.53 angstrom
form factor 3b/16: 0.2204 1/nm
relaxation time: 1.178 ps
acoustic mobility: 7397 cm2/Vs
acoustic mobility: 1.739e+05 atomic units
Tests
form factor, overlaps / formula: 0.9999999
b, minimized / formula: 0.9999965
slow-sound golden rule / formula: 1
temperature exponent, 300-600 K: -1.005
field exponent, fixed density ratio: -0.33334
average-field exponent, N_s=N_depl: -0.2558
same exponent, minimized: -0.2558
Neglected effects
Hartree / trial form factor: 1.224
mobility with Hartree form: 6043 cm2/Vs
Hartree grid shift: -0.00034 %
subband spacing: 0.099 eV
second/first population: 0.022
N_s / thermal state density: 0.033
screened / bare mobility: 1.04
inelastic / formula, 300 K: 1.007
inelastic / formula, 60 K: 1.08
quadrature shift: 0.02 %
depletion curvature / linear term: 0.0085
decay length, rough 1.5 eV barrier: 0.3 nm
mobility change, mass +5%: -10.8 %
F / rough 8 MV/cm breakdown: 0.046
polar-optical mobility, 300 K: 162 cm2/Vs
ionized-acceptor mobility, 300 K: 1.01e+04 cm2/Vs
combined estimate, 300 K: 156 cm2/Vs
acoustic = optical at: 76.3 K
```
